Dear colleague,

A film held by its substrate cannot take up its transformation strain freely. In the model set out here, a transition that would be sharp at $T_0$ in the unstressed film is therefore spread over the temperature interval
\begin{equation}
\Delta T=\frac{2Me^2T_0}{L}.
\label{result}
\end{equation}
Here $M$ is the biaxial modulus of the film, $e$ its in-plane transformation strain, and $L$ the latent heat per volume. I derive this for a model of your cobalt film, show which premise carries the broadening, and connect the width to the stress that you can follow during heating.

Let the low-temperature phase of the model be called hcp and the high-temperature phase fcc. The volume fraction of fcc is $x$, with $0\le x\le1$. Strains are small, tension and extension count as positive, and energies refer to unit volume of the unstressed hcp film. The premises are these.

\begin{enumerate}
\item The substrate is rigid and fixes the mean in-plane strain of the film. Relative to the unstressed hcp film this strain is $\varepsilon_m$, equal in both in-plane directions. At first $\varepsilon_m$ does not depend on temperature.
\item The passage from hcp to fcc brings a stress-free in-plane strain $e\neq0$, equal in both in-plane directions. The film surface is free of traction, and the normal stress vanishes throughout the film.
\item Both phases are linearly elastic and isotropic, with the same Young's modulus $E$ and Poisson ratio $\nu$. These constants and $e$ do not depend on temperature.
\item The latent heat $L>0$, absorbed when unstressed hcp becomes fcc at $T_0$, and the associated entropy change are constant over the temperatures considered.
\item Neighbouring regions can accommodate their mutual misfit by an inelastic in-plane strain $a$, equal in both directions. Its average over the film is zero, and it costs neither stored energy nor dissipation. Boundaries between the phases carry no energy, and the fraction $x$ can adjust until the free energy is lowest.
\end{enumerate}

The fifth premise is what makes this a mean-field model: the elastic energy will depend on the phase arrangement through $x$ alone. I shall remove the accommodation later, so that you can see what it does.

Begin with the unstressed material. At $T_0$ the two phases have equal free energy, and the entropy of fcc exceeds that of hcp by $L/T_0$. Since the derivative of the free-energy difference with respect to temperature is minus the entropy difference, integration from $T_0$ to $T$ gives
\begin{equation}
\Delta g(T)=-\int_{T_0}^{T}\frac{L}{T_0}\,dT'
=L\left(1-\frac{T}{T_0}\right).
\label{drive}
\end{equation}
This is the free energy of fcc minus that of hcp. It is positive below $T_0$ and negative above it. Without elastic energy, a mixture would have the free energy $x\,\Delta g$, which is linear in $x$. Its minimum would lie at $x=0$ below $T_0$ and at $x=1$ above $T_0$, so the transition would be sharp.

Now add the elastic energy. Let $\eta$ be the local elastic strain, equal in both in-plane directions, and $\sigma$ the corresponding stress. Because the normal stress is zero, Hooke's law reads
\begin{equation}
\eta=\frac{\sigma-\nu\sigma}{E},
\qquad\mbox{so that}\qquad
\sigma=M\eta,\quad M=\frac{E}{1-\nu}.
\label{hooke}
\end{equation}
When the elastic strain grows by $d\eta$, the stress does the work $\sigma\,d\eta$ in each of two directions. The normal direction contributes no work. The stored energy density is therefore
\begin{equation}
w=\int_0^{\eta}2M\eta'\,d\eta'=M\eta^2.
\label{energy}
\end{equation}
The factor 2 in the integrand, one contribution for each in-plane direction, is the one that survives in the final width.

The local total strain is the sum of elastic, transformation and accommodation strain. Let $\chi$ be 1 in fcc regions and 0 in hcp regions, so that its film average is $\langle\chi\rangle=x$. Averaging the total strain, with $\langle a\rangle=0$, gives
\begin{equation}
\varepsilon_m=\langle\eta\rangle+e\langle\chi\rangle+\langle a\rangle
\qquad\Longrightarrow\qquad
\langle\eta\rangle=\varepsilon_m-xe.
\label{mean}
\end{equation}
The mean elastic strain is thus fixed by the phase fraction. The mean elastic energy can be split into a part from this mean and a part from the deviations:
\begin{equation}
\langle M\eta^2\rangle
=M\langle\eta\rangle^2
+M\left\langle(\eta-\langle\eta\rangle)^2\right\rangle.
\label{variance}
\end{equation}
The common modulus allows $M$ to be taken outside the averages. The last term is nonnegative. By premise 5 the accommodation can remove it at no cost, with the choice $a=e(x-\chi)$ for a uniform total strain $\varepsilon_m$. This choice has zero mean, as required. It makes $\eta=\varepsilon_m-xe$ everywhere, so the elastic equilibrium has uniform stress.

The total strain is held fixed, and hence the rigid substrate does no work on the film. The quantity to minimise at given temperature is the Helmholtz free energy. Apart from the free energy of unstressed hcp, which does not depend on $x$, it is
\begin{equation}
f(x,T)=xL\left(1-\frac{T}{T_0}\right)
+M(\varepsilon_m-xe)^2.
\label{free}
\end{equation}
Its first two derivatives with respect to the fraction are
\begin{equation}
\frac{\partial f}{\partial x}
=L\left(1-\frac{T}{T_0}\right)-2Me(\varepsilon_m-xe),
\qquad
\frac{\partial^2 f}{\partial x^2}=2Me^2>0.
\label{derivatives}
\end{equation}
The free energy is strictly convex in $x$, so each temperature has one equilibrium fraction. The physical content of the convexity is direct: each further increment of fcc changes the stress against which the next increment must transform.

For a mixture, the first derivative must vanish. Solving for the temperature at which a fraction $x$ is in equilibrium gives
\begin{equation}
T(x)=T_0\left[1-\frac{2Me(\varepsilon_m-xe)}{L}\right].
\label{temperature}
\end{equation}
At the two ends of the transformation this becomes
\begin{equation}
T_s=T_0\left(1-\frac{2Me\varepsilon_m}{L}\right),
\qquad
T_f=T_0\left[1-\frac{2Me(\varepsilon_m-e)}{L}\right].
\label{ends}
\end{equation}
Subtracting, you see that $\varepsilon_m$ cancels:
\begin{equation}
\Delta T=T_f-T_s=\frac{2Me^2T_0}{L}.
\label{width}
\end{equation}
The misfit strain shifts the interval but does not change its width. The sign of $e$ affects the shift, while the width contains $e^2$ and is positive for either sign.

It remains to check that the phase fraction is complete outside this interval. With the two end temperatures, the first derivative can be rewritten as
\begin{equation}
\frac{\partial f}{\partial x}
=\frac{L}{T_0}\left(T_s+x\,\Delta T-T\right).
\label{slope}
\end{equation}
For $T\le T_s$ it is nonnegative for every allowed $x$, and the minimum is at $x=0$. For $T\ge T_f$ it is nonpositive for every allowed $x$, and the minimum is at $x=1$. Between them it vanishes at
\begin{equation}
x(T)=\frac{T-T_s}{\Delta T},
\qquad T_s\le T\le T_f.
\label{fraction}
\end{equation}
The transformation therefore proceeds linearly with temperature, and $\Delta T$ is its full width from the first fcc to the last hcp, not a width at half height.

For your stress measurements there is a second way to read the same result. Within the mixture, the condition $\partial f/\partial x=0$ and the relation $\sigma=M(\varepsilon_m-xe)$ combine to
\begin{equation}
\sigma(T)=\frac{L}{2e}\left(1-\frac{T}{T_0}\right),
\qquad
\frac{d\sigma}{dT}=-\frac{L}{2eT_0}.
\label{clapeyron}
\end{equation}
This is a Clausius--Clapeyron relation for equal biaxial stress. The modulus has dropped out of the slope. It enters through the complete stress change, because the stress goes from $M\varepsilon_m$ to $M(\varepsilon_m-e)$, a change of $-Me$. Dividing this change by the slope gives
\begin{equation}
\frac{-Me}{-L/(2eT_0)}=\frac{2Me^2T_0}{L}=\Delta T.
\label{ratio}
\end{equation}
The width is the temperature span needed to follow the coexistence line through the stress change that the transformation itself produces.

Next, let me show why the accommodation matters. Suppose that $a=0$ and that each region, whatever its phase, is held separately at the total strain $\varepsilon_m$. The elastic strain is then $\varepsilon_m$ in hcp and $\varepsilon_m-e$ in fcc. The mean elastic energy becomes
\begin{equation}
(1-x)M\varepsilon_m^2+xM(\varepsilon_m-e)^2
=M(\varepsilon_m-xe)^2+x(1-x)Me^2.
\label{clamped}
\end{equation}
The additional term on the right is the deviation energy that accommodation removed before. Its second derivative is $-2Me^2$, which cancels the curvature of the mean-field term. The free energy is again linear in $x$, and its derivative is
\begin{equation}
L\left(1-\frac{T}{T_0}\right)-Me(2\varepsilon_m-e).
\label{clampedslope}
\end{equation}
This expression does not contain $x$. It changes sign at
\begin{equation}
T_c=T_0\left[1-\frac{Me(2\varepsilon_m-e)}{L}\right]
=\frac{T_s+T_f}{2},
\label{sharp}
\end{equation}
and there the whole film transforms. A fixed substrate strain by itself thus shifts the transition. The broadening in (\ref{width}) requires that the regions share their stress, as they do under premise 5.

Your temperature sweep can also change the misfit strain. Let the substrate have the linear expansion coefficient $\alpha_s$, and let both film phases have $\alpha_f$, each constant over the sweep. With $\beta=\alpha_s-\alpha_f$, the misfit strain is
\begin{equation}
\varepsilon_m(T)=\varepsilon_0+\beta(T-T_0),
\label{drift}
\end{equation}
where $\varepsilon_0$ is its value at $T_0$. The minimisation over $x$ is still carried out at fixed $T$, so its condition keeps the same form. Inserting the drifting strain and collecting the terms in $T-T_0$ gives
\begin{equation}
T(x)=T_0-\frac{2MeT_0(\varepsilon_0-xe)}{L+2Me\beta T_0}.
\label{drifttemperature}
\end{equation}
For a positive denominator, the fraction of fcc increases on heating, and the width is
\begin{equation}
\Delta T_\beta=\frac{2Me^2T_0}{L+2Me\beta T_0}.
\label{driftwidth}
\end{equation}
For $\beta=0$ this returns (\ref{width}). A positive product $e\beta$ narrows the interval, since heating then adds a strain that favours fcc. A negative product widens it as long as the denominator stays positive. The stress line (\ref{clapeyron}) is unchanged, because it follows from the equilibrium condition without any assumption about how $\varepsilon_m$ varies.

For a numerical illustration, take a model cobalt film near its hcp--fcc transition, with $\beta=0$. All five inputs are assumed parameters: a stress-free transition temperature $T_0$ of 700 K, a biaxial modulus $M$ of 300 GPa, a transformation strain $e$ of 0.001, a latent heat $L$ of 7 × 10⁷ J/m$^3$, and a tensile misfit strain $\varepsilon_m$ of 0.002. The width from (\ref{width}) is
\begin{equation}
\Delta T=\mbox{6.0 K}.
\label{number}
\end{equation}
From (\ref{ends}), fcc first appears at 688.0 K and the last hcp disappears at 694.0 K. The whole interval lies below $T_0$, because the film remains in tension throughout and $e$ is positive.

Over this interval the film stress falls from 600 MPa to 300 MPa. The magnitude of its slope is 50 MPa/K, and the stress change divided by this slope returns the same width. If the regions were separately clamped, the same parameters would give a sharp transition at 691.0 K, midway between the two end temperatures. These numbers describe the model film with the assumed parameters.

With best regards